# Zero modes, self-stress and redundant bonds in a low-k network: verification in Python

```python
# Result under test: N0 - Ns = F - B for a network of central-force bonds.
#   F  = number of displacement components, B = number of length constraints
#   N0 = number of independent zero modes (rigid motions included)
#   Ns = number of independent states of self-stress (tensions in balance)
# Example: periodic methylsilsesquioxane network, methyl = one particle.
# Lengths in nm, spring constants in N/m, masses in u, wavenumbers in 1/cm.
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import least_squares

# ---------- two joined squares, exact arithmetic ----------
nodes2d = [(0, 0), (1, 0), (2, 0), (0, 1), (1, 1), (2, 1)]
frame = [(0, 1), (1, 2), (3, 4), (4, 5), (0, 3), (1, 4), (2, 5)]


def stretch_rows(bonds):
    """Half the first-order change of squared length, per bond."""
    m = sp.zeros(len(bonds), 12)
    for b, (i, j) in enumerate(bonds):
        for a in range(2):
            d = nodes2d[j][a] - nodes2d[i][a]
            m[b, 2 * j + a] += d
            m[b, 2 * i + a] -= d
    return m


def node_forces(bonds):
    """Force on each node for unit tension/length in each bond."""
    m = sp.zeros(12, len(bonds))
    for b, (i, j) in enumerate(bonds):
        for a in range(2):
            m[2 * i + a, b] = nodes2d[j][a] - nodes2d[i][a]
            m[2 * j + a, b] = nodes2d[i][a] - nodes2d[j][a]
    return m


def exact_counts(bonds):
    return (len(stretch_rows(bonds).nullspace()),
            len(node_forces(bonds).nullspace()))


spread = frame + [(0, 4), (1, 5)]
crowded = frame + [(0, 4), (1, 3)]
extra = spread + [(1, 3)]
for label, bonds in (("one brace in each square", spread),
                     ("both braces in one square", crowded),
                     ("tenth, redundant bond added", extra)):
    n0, ns = exact_counts(bonds)
    assert n0 - ns == 12 - len(bonds)
    print(f"Squares, {label}: B={len(bonds)} N0={n0} Ns={ns}")
assert exact_counts(spread) == (3, 0)
assert exact_counts(crowded) == (4, 1)
assert exact_counts(extra) == (3, 1)
tension_density = sp.Matrix([1, 0, 1, 0, 1, 1, 0, -1, -1])
assert node_forces(crowded) * tension_density == sp.zeros(12, 1)
shear = sp.Matrix([0, 0, 0, 0, 0, 1, 0, 0, 0, 0, 0, 1])
assert stretch_rows(crowded) * shear == sp.zeros(9, 1)

# Add bonds singly: a bond is redundant if no old zero mode stretches it.
all_bonds = frame + [(0, 4), (1, 3), (1, 5), (2, 4)]
for n in range(1, len(all_bonds)):
    old, new = all_bonds[:n], all_bonds[:n + 1]
    row = stretch_rows([all_bonds[n]])
    stretched = any((row * z)[0] != 0 for z in stretch_rows(old).nullspace())
    c_old, c_new = exact_counts(old), exact_counts(new)
    change = (c_new[0] - c_old[0], c_new[1] - c_old[1])
    assert change == ((-1, 0) if stretched else (0, 1))

# ---------- atom between two collinear bonds ----------


def side_energy(y, k, length, tension):
    rest = length - tension / k
    return k * (np.hypot(length, y) - rest) ** 2


k1, len1, ten1, y1 = 3.0, 1.4, 0.2, 1e-3
curv = (side_energy(y1, k1, len1, ten1) + side_energy(-y1, k1, len1, ten1)
        - 2 * side_energy(0, k1, len1, ten1)) / y1 ** 2
assert abs(curv / (2 * ten1 / len1) - 1) < 1e-4
y2 = 0.01
assert abs(side_energy(y2, k1, len1, 0)
           / (k1 * y2 ** 4 / (4 * len1 ** 2)) - 1) < 1e-3

# ---------- methylsilsesquioxane network ----------
CELL = 0.84
D_SIO, D_SIC = 0.161, 0.187
K_SIO, K_SIC, K_ANGLE, K_BRACE = 450.0, 250.0, 50.0, 5.0


def nearest(v):
    return v - CELL * np.round(v / CELL)


def vectors(x, pairs):
    r = x.reshape(-1, 3)
    return nearest(r[pairs[:, 1]] - r[pairs[:, 0]])


def lengths(x, pairs):
    return np.sqrt((vectors(x, pairs) ** 2).sum(axis=1))


def force_map(x, pairs):
    """Column b: forces on all atoms when bond b carries unit tension."""
    v = vectors(x, pairs)
    unit = v / np.sqrt((v ** 2).sum(axis=1))[:, None]
    q = np.zeros((len(x), len(pairs)))
    b = np.arange(len(pairs))
    for a in range(3):
        q[3 * pairs[:, 0] + a, b] += unit[:, a]
        q[3 * pairs[:, 1] + a, b] -= unit[:, a]
    return q


quarter = np.array([[1, 1, 1], [3, 7, 5], [7, 5, 3], [5, 3, 7]]) / 8
sites = CELL * np.vstack([quarter, (quarter + 0.5) % 1])
links = [(i, j) for i, j in itertools.combinations(range(8), 2)
         if abs(np.linalg.norm(nearest(sites[j] - sites[i]))
                - CELL * np.sqrt(2) / 4) < 1e-9]
assert len(links) == 12
oxygens = np.array([sites[i] + nearest(sites[j] - sites[i]) / 2
                    for i, j in links])
bridges_of = [[8 + m for m, ij in enumerate(links) if s in ij]
              for s in range(8)]
assert all(len(b) == 3 for b in bridges_of)
axes = []
for s in range(8):
    arms = [nearest(oxygens[o - 8] - sites[s]) for o in bridges_of[s]]
    normal = np.cross(arms[0], arms[1])
    axes.append(normal / np.linalg.norm(normal))
axes = np.array(axes)

# Choose the side of each methyl group so that methyls keep apart.
best_gap, best_signs = -1.0, None
upper = np.triu_indices(8, 1)
for signs in itertools.product((1, -1), repeat=8):
    c = sites + 0.24 * np.array(signs)[:, None] * axes
    gap = np.linalg.norm(nearest(c[upper[0]] - c[upper[1]]), axis=1).min()
    if gap > best_gap + 1e-9:
        best_gap, best_signs = gap, np.array(signs)[:, None]

pair_list, target, stiff = [], [], []
d_oo = np.sqrt(2 * D_SIO ** 2 * (1 + 1 / 3))
d_oc = np.sqrt(D_SIO ** 2 + D_SIC ** 2 + 2 * D_SIO * D_SIC / 3)
for s in range(8):
    corners = bridges_of[s] + [20 + s]
    for v in corners:
        pair_list.append((s, v))
        target.append(D_SIC if v >= 20 else D_SIO)
        stiff.append(K_SIC if v >= 20 else K_SIO)
    for v, w in itertools.combinations(corners, 2):
        pair_list.append((v, w))
        target.append(d_oc if w >= 20 else d_oo)
        stiff.append(K_ANGLE)
pairs, target, stiff = map(np.array, (pair_list, target, stiff))

start = np.vstack([sites + 0.054 * best_signs * axes, oxygens,
                   sites + 0.241 * best_signs * axes]).ravel()
for seed in range(8):
    rng = np.random.default_rng(seed)
    fit = least_squares(lambda x: lengths(x, pairs) - target,
                        start + rng.normal(0, 0.01, start.size),
                        jac=lambda x: -force_map(x, pairs).T,
                        xtol=1e-15, ftol=1e-15, gtol=1e-15, max_nfev=150)
    x0 = fit.x
    misfit = np.abs(lengths(x0, pairs) - target).max()
    if misfit < 1e-9:
        break
assert misfit < 1e-9, misfit

# Virtual work: measured length changes against the force map.
step = 1e-6
measured = np.array([(lengths(x0 + step * e, pairs)
                      - lengths(x0 - step * e, pairs)) / (2 * step)
                     for e in np.eye(x0.size)]).T
assert np.allclose(measured, -force_map(x0, pairs).T, atol=1e-7)


def energy_hessian(x, prs, k):
    """Second differences of the nonlinear spring energy."""
    rest, n, h = lengths(x, prs), x.size, 1e-6

    def energy(i, si, j, sj):
        y = x.copy()
        y[i] += si * h
        y[j] += sj * h
        return 0.5 * np.sum(k * (lengths(y, prs) - rest) ** 2)
    hess = np.zeros((n, n))
    for i in range(n):
        for j in range(i + 1):
            hess[i, j] = hess[j, i] = (
                energy(i, 1, j, 1) - energy(i, 1, j, -1)
                - energy(i, -1, j, 1) + energy(i, -1, j, -1)) / (4 * h * h)
    return hess


def zero_count(matrix):
    w = np.abs(np.linalg.eigvalsh(matrix))
    w = w / w.max()
    assert not np.any((w > 1e-8) & (w < 1e-6)), "no clear gap"
    return int(np.sum(w <= 1e-8))


def rank(m):
    return int(np.linalg.matrix_rank(m, tol=1e-5))


def network_counts(prs):
    """N0 from the energy, Ns from force balance; the rule is then tested."""
    n0 = zero_count(energy_hessian(x0, prs, np.ones(len(prs))))
    ns = len(prs) - rank(force_map(x0, prs))
    assert n0 - ns == x0.size - len(prs), (n0, ns)
    return n0, ns


n0_full, ns_full = network_counts(pairs)
unit_ns = [10 - rank(force_map(x0, pairs[10 * s:10 * s + 10]))
           for s in range(8)]
assert unit_ns == [1] * 8

keep = np.arange(80) % 10 != 9
trimmed = pairs[keep]
n0_trim, ns_trim = network_counts(trimmed)
assert n0_trim == n0_full and ns_trim == ns_full - 8

braces = np.array(links)
swapped, added = trimmed, 0
for brace in braces:
    trial = np.vstack([swapped, brace])
    if added < 8 and rank(force_map(x0, trial)) > rank(
            force_map(x0, swapped)):
        swapped, added = trial, added + 1
n0_swap, ns_swap = network_counts(swapped)
braced = np.vstack([pairs, braces])
n0_brace, ns_brace = network_counts(braced)

# ---------- vibrations that repeat from cell to cell ----------
mass = np.repeat([28.086] * 8 + [15.999] * 12 + [15.035] * 8, 3)
root_m = np.sqrt(np.outer(mass, mass))
q_full, q_brace = force_map(x0, pairs), force_map(x0, braces)
h_full = (q_full * stiff) @ q_full.T
h_num = energy_hessian(x0, pairs, stiff)
assert np.allclose(h_full, h_num, atol=1e-3)
assert zero_count(h_num / root_m) == n0_full
dyn = h_full / root_m
dyn_weak = K_BRACE * (q_brace @ q_brace.T) / root_m
amu = const.atomic_mass


def wavenumber(lam):
    return np.sqrt(np.maximum(lam, 0) / amu) / (2 * np.pi * const.c * 100)


lam0, modes0 = np.linalg.eigh(dyn)
lam1, modes1 = np.linalg.eigh(dyn + dyn_weak)
zero_space = modes0[:, :n0_full]
projected = np.linalg.eigvalsh(zero_space.T @ dyn_weak @ zero_space)
tiny = 1e-4
lifted = np.linalg.eigvalsh(dyn + tiny * dyn_weak)[:n0_full] / tiny
assert np.allclose(lifted, projected, atol=1e-2 * projected.max())
wn0, wn1 = wavenumber(lam0), wavenumber(lam1)
wn_proj = wavenumber(projected)

# ---------- size of neglected effects ----------
temp = 300.0
kt = const.k * temp
live = slice(n0_brace, None)
msd = (modes1[:, live] ** 2 * (kt / lam1[live])).sum(axis=1) / mass
rms = np.sqrt(msd.reshape(-1, 3).sum(axis=1)) * 1e9
si_si = lengths(x0, braces)
angle = 2 * np.degrees(np.arcsin(si_si / (2 * D_SIO)))


def bridge_force(stress, volume, number, length):
    """Mean bridge tension from work balance under isotropic stress."""
    return 3 * stress * volume / (number * length)


# Simple cubic net: one bond crosses each face of area length**2.
assert np.isclose(bridge_force(5e7, (3e-10) ** 3, 3, 3e-10),
                  5e7 * (3e-10) ** 2)
stress = 50e6
volume = (CELL * 1e-9) ** 3
pull = bridge_force(stress, volume, 12, si_si.mean() * 1e-9)
k_side = 2 * pull / (D_SIO * 1e-9)
wn_stress = wavenumber(k_side / 15.999)

atoms = x0.reshape(-1, 3)
contact = min(np.linalg.norm(nearest(atoms[a] - atoms[20 + s]))
              for s in range(8) for a in range(28)
              if a not in [s, 20 + s] + bridges_of[s])

# Zero modes with opposite sign in neighbouring cells along x.
vec = vectors(x0, pairs)
phase = np.exp(1j * np.pi / CELL * vec[:, 0])
unit = vec / lengths(x0, pairs)[:, None]
wave = np.zeros((80, 84), complex)
for b, (i, j) in enumerate(pairs):
    wave[b, 3 * i:3 * i + 3] -= unit[b]
    wave[b, 3 * j:3 * j + 3] += unit[b] * phase[b]
rank_wave = rank(wave)

density = mass[::3].sum() * amu / volume / 1000
print(f"Cell edge: {CELL:.3f} nm; density: {density:.2f} g/cm3")
print(f"Si-O length: {D_SIO:.3f} nm; Si-C length: {D_SIC:.3f} nm")
print(f"O-O distance: {d_oo:.4f} nm; O-C distance: {d_oc:.4f} nm")
print(f"Largest misfit of a constrained distance: {misfit:.1e} nm")
print(f"Si-O-Si angle: mean {angle.mean():.1f}, min {angle.min():.1f}, "
      f"max {angle.max():.1f} degrees")
print(f"Springs Si-O, Si-C, angle: {K_SIO:.0f}, {K_SIC:.0f}, "
      f"{K_ANGLE:.0f} N/m")
print(f"Weak Si-Si brace spring: {K_BRACE:.1f} N/m")
print(f"Network: F={x0.size} B={len(pairs)} F-B={x0.size - len(pairs)}")
print(f"Self-stresses of one isolated unit: {unit_ns[0]}")
for label, prs, n0, ns in (
        ("all ten distances per unit", pairs, n0_full, ns_full),
        ("one distance per unit deleted", trimmed, n0_trim, ns_trim),
        ("deleted ones spent on braces", swapped, n0_swap, ns_swap),
        ("all distances and 12 braces", braced, n0_brace, ns_brace)):
    print(f"{label}: B={len(prs)} N0={n0} Ns={ns} floppy={n0 - 3}")
print(f"Braces used in the exchange: {added}")
print(f"Lowest nonzero wavenumber, no braces: {wn0[n0_full]:.1f} 1/cm")
print(f"Highest wavenumber, no braces: {wn0[-1]:.0f} 1/cm")
print(f"Modes lifted by weak braces: {n0_full - n0_brace}")
print(f"Lowest {n0_full - n0_brace} nonzero cell-repeating modes with braces: "
      f"{wn1[n0_brace]:.1f} to {wn1[n0_full - 1]:.1f} 1/cm")
print(f"Same from projection on zero modes: "
      f"{wn_proj[n0_brace]:.1f} to {wn_proj[-1]:.1f} 1/cm")
print(f"Next mode with braces: {wn1[n0_full]:.1f} 1/cm")
print(f"Thermal energy at {temp:.0f} K: "
      f"{kt / (const.h * const.c * 100):.0f} 1/cm")
print(f"Thermal rms displacement of O (harmonic, cell-repeating modes): "
      f"{np.sqrt((rms[8:20] ** 2).mean()):.4f} nm")
print(f"Thermal rms displacement of methyl (harmonic, cell-repeating modes): "
      f"{np.sqrt((rms[20:] ** 2).mean()):.4f} nm")
print(f"Assumed film stress: {stress / 1e6:.0f} MPa")
print(f"Tension per bridge from film stress: {pull * 1e12:.1f} pN")
print(f"Sideways stiffness of O from it: {k_side:.3f} N/m")
print(f"Wavenumber of O from film stress alone: {wn_stress:.1f} 1/cm")
print(f"Closest methyl contact outside its unit: {contact:.3f} nm")
print(f"At wavevector pi/a along x: N0={84 - rank_wave} "
      f"Ns={80 - rank_wave}")
print("PASS")
```

Running it gives:

```
Squares, one brace in each square: B=9 N0=3 Ns=0
Squares, both braces in one square: B=9 N0=4 Ns=1
Squares, tenth, redundant bond added: B=10 N0=3 Ns=1
Cell edge: 0.840 nm; density: 1.50 g/cm3
Si-O length: 0.161 nm; Si-C length: 0.187 nm
O-O distance: 0.2629 nm; O-C distance: 0.2845 nm
Largest misfit of a constrained distance: 2.8e-16 nm
Si-O-Si angle: mean 152.1, min 128.9, max 168.9 degrees
Springs Si-O, Si-C, angle: 450, 250, 50 N/m
Weak Si-Si brace spring: 5.0 N/m
Network: F=84 B=80 F-B=4
Self-stresses of one isolated unit: 1
all ten distances per unit: B=80 N0=12 Ns=8 floppy=9
one distance per unit deleted: B=72 N0=12 Ns=0 floppy=9
deleted ones spent on braces: B=80 N0=4 Ns=0 floppy=1
all distances and 12 braces: B=92 N0=3 Ns=11 floppy=0
Braces used in the exchange: 8
Lowest nonzero wavenumber, no braces: 63.8 1/cm
Highest wavenumber, no braces: 1184 1/cm
Modes lifted by weak braces: 9
Lowest 9 nonzero cell-repeating modes with braces: 2.3 to 17.8 1/cm
Same from projection on zero modes: 2.4 to 18.3 1/cm
Next mode with braces: 64.4 1/cm
Thermal energy at 300 K: 209 1/cm
Thermal rms displacement of O (harmonic, cell-repeating modes): 0.1971 nm
Thermal rms displacement of methyl (harmonic, cell-repeating modes): 0.2854 nm
Assumed film stress: 50 MPa
Tension per bridge from film stress: 23.8 pN
Sideways stiffness of O from it: 0.296 N/m
Wavenumber of O from film stress alone: 17.7 1/cm
Closest methyl contact outside its unit: 0.258 nm
At wavevector pi/a along x: N0=12 Ns=8
PASS
```
